**Bruggeman thresholds for aligned spheroids: fixed factors and uniaxial medium**

With a fixed geometric depolarisation factor L for each axis, the conductor fraction f at the percolation threshold equals L; if the factor is that of a spheroid in the uniaxial effective medium, the threshold is 1/3 along every axis. Here c/a is the ratio of the symmetry semi-axis (z) to the transverse semi-axis (x). The program asserts that surface-charge integration reproduces the depolarisation factors in isotropic and uniaxial hosts. It locates each threshold where the logarithmic slope of the mixture's conductivity against the insulator's is one half, and asserts agreement with L or with 1/3. It also asserts the limiting laws near threshold, the choice of the complex root, and the mean field and mean displacement of the coupled solutions. For c/a = 3 the output shows thresholds of 0.109 (z) and 0.446 (x) with fixed factors, and 0.333 for both axes in the uniaxial medium. For rough silver–silica inputs at f = 0.25, the z conductivity is 1.5 × 10⁶ S/m with fixed factors and 1.7 × 10⁻¹¹ S/m in the uniaxial medium. The last block of output sizes neglected effects, among them finite film thickness, tunnelling and spread of grain shape.

## Program and output

```python
"""
Percolation thresholds of aligned identical spheroids in Bruggeman's model.

Result under test: if each axis uses the geometric depolarisation factor L,
the conductor fraction at threshold along that axis equals L. If the factor
is instead that of a spheroid in the uniaxial effective medium, the threshold
is 1/3 along every axis.

Symbols: fill = conductor volume fraction; factor = depolarisation factor;
cond, insul = permittivity or conductivity of conductor and insulator;
ratio = c/a, symmetry semi-axis over transverse semi-axis; z = symmetry axis,
x = transverse axis. Time factor exp(-i omega t): loss is a positive
imaginary part.
"""
import cmath
import math
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import jv


def axis_factor(s):
    """Depolarisation factor along z of a spheroid of aspect ratio s."""
    q = s * s - 1
    if abs(q) < 0.05:                      # series about the sphere
        term, total = 1 / 3, 0.0
        for n in range(14):
            total += term
            term *= -q * (2 * n + 2) / (2 * n + 5)
        return total
    root = cmath.sqrt(s - 1) * cmath.sqrt(s + 1)
    value = (s * cmath.acosh(s) / root - 1) / q
    return value if isinstance(s, complex) else value.real


def factors_by_charges(axes, host, i, point):
    """Minus host_j * E_j at an inner point, for unit polarisation along i,
    from the Coulomb field of the surface charge in a host diag(host)."""
    count = 200
    t, w = np.polynomial.legendre.leggauss(count)
    phi = 2 * np.pi * (np.arange(count) + 0.5) / count
    ct = t[:, None]
    st = np.sqrt(1 - ct**2)
    u = np.array([st * np.cos(phi), st * np.sin(phi), ct + 0 * phi])
    weight = w[:, None] * 2 * np.pi / count
    d = point[:, None, None] - axes[:, None, None] * u
    charge = np.prod(axes) * u[i] / axes[i] * weight
    dist2 = np.sum(d**2 / host[:, None, None], axis=0)
    norm = 4 * np.pi * np.sqrt(np.prod(host))
    field = np.array([np.sum(charge * d[j] / host[j] / dist2**1.5)
                      for j in range(3)]) / norm
    return -host * field


def factor_by_angles(s):
    """Directional average that defines the z factor, by quadrature."""
    t, w = np.polynomial.legendre.leggauss(2000)
    t, w = (t + 1) / 2, w / 2
    return np.sum(w * t**2 / (t**2 + s * s * (1 - t**2)))


def two_roots(fill, factor, cond, insul):
    """Both roots of the quadratic form of the Bruggeman balance."""
    a = 1 - factor
    b = (fill - factor) * cond + (1 - fill - factor) * insul
    c = factor * cond * insul
    disc = cmath.sqrt(b * b + 4 * a * c)
    big = b + disc if abs(b + disc) >= abs(b - disc) else b - disc
    return big / (2 * a), -2 * c / big


def mixed(fill, factor, cond, insul):
    """Physical root: in the half-plane about the phases' mean argument."""
    turn = cmath.exp(-0.5j * (cmath.phase(cond) + cmath.phase(insul)))
    value = max(two_roots(fill, factor, cond, insul),
                key=lambda v: (v * turn).real)
    if isinstance(cond, complex) or isinstance(insul, complex):
        return value
    return value.real


def balance_root(fill, factor, cond, insul):
    """Numerical root of the balance of excess polarisations itself."""
    def balance(logx):
        x = math.exp(logx)
        return (fill * (cond - x) / (x + factor * (cond - x))
                + (1 - fill) * (insul - x) / (x + factor * (insul - x)))
    return math.exp(brentq(balance, math.log(insul), math.log(cond),
                           xtol=1e-14, rtol=1e-14))


def consistent(fill, ratio, cond, insul):
    """(x, z) values when the factor feels the uniaxial effective medium."""
    def both(s):
        nz = axis_factor(s)
        return (mixed(fill, (1 - nz) / 2, cond, insul),
                mixed(fill, nz, cond, insul))

    def mismatch(logs):
        x, z = both(math.exp(logs))
        return math.log(ratio) + 0.5 * math.log(x / z) - logs
    reach = 0.5 * math.log(cond / insul) + 1
    logs = brentq(mismatch, math.log(ratio) - reach, math.log(ratio) + reach,
                  xtol=1e-14, rtol=1e-14)
    return both(math.exp(logs))


def consistent_complex(fill, ratio, cond, insul):
    """The same for complex permittivities, by iteration to a fixed point."""
    x = z = cmath.sqrt(cond) * cmath.sqrt(insul)
    for _ in range(50000):
        nz = axis_factor(ratio * cmath.sqrt(x / z))
        new = []
        for value, n in ((x, (1 - nz) / 2), (z, nz)):
            y = value * (1 - n) / n
            wc, wd = fill / (cond + y), (1 - fill) / (insul + y)
            new.append((wc * cond + wd * insul) / (wc + wd))
        change = abs(new[0] - x) / abs(x) + abs(new[1] - z) / abs(z)
        x, z = new
        if change < 1e-12:
            return x, z
    raise AssertionError("iteration did not settle")


def threshold(curve):
    """Fill at which d ln(value) / d ln(insul) = 1/2, at contrast 1e-8."""
    step, small = 0.1, 1e-8

    def slope(fill):
        up = math.log(curve(fill, small * math.exp(step)))
        down = math.log(curve(fill, small * math.exp(-step)))
        return (up - down) / (2 * step) - 0.5
    return brentq(slope, 0.01, 0.95, xtol=1e-11)


def mean_response(fill, factor, value, cond, insul):
    """Mean field (unit applied field) and mean displacement of the grains."""
    ec = 1 / (1 + factor * (cond - value) / value)
    ed = 1 / (1 + factor * (insul - value) / value)
    return (fill * ec + (1 - fill) * ed,
            fill * cond * ec + (1 - fill) * insul * ed)


# --- uniform inner field and its factor, isotropic and uniaxial hosts
for ratio in (3.0, 0.4):
    axes = np.array([1.0, 1.0, ratio])
    for host in (np.array([1.0, 1.0, 1.0]), np.array([5.0, 5.0, 2.0])):
        nz = axis_factor(ratio * math.sqrt(host[0] / host[2]))
        assert abs(nz - factor_by_angles(
            ratio * math.sqrt(host[0] / host[2]))) < 1e-10
        for i, expected in ((0, (1 - nz) / 2), (2, nz)):
            for spot in ((0.0, 0.0, 0.0), (0.2, 0.1, 0.3)):
                got = factors_by_charges(axes, host, i, axes * np.array(spot))
                want = np.zeros(3)
                want[i] = expected
                assert np.max(np.abs(got - want)) < 1e-6

# --- balance gives the effective permittivity: <E> = E0 and <D> = eps E0
charge_factor = factors_by_charges(np.array([1.0, 1.0, 3.0]), np.ones(3), 2,
                                   np.zeros(3))[2]
trial = balance_root(0.3, axis_factor(3.0), 50.0, 2.0)
mean_e, mean_d = mean_response(0.3, charge_factor, trial, 50.0, 2.0)
assert abs(mean_e - 1) < 1e-6 and abs(mean_d / trial - 1) < 1e-6

# --- quadratic against the balance; value falls as the factor rises
for fill in (0.05, 0.3, 0.8):
    for factor in (0.1, 0.45, 0.7):
        assert abs(mixed(fill, factor, 1.0, 1e-5)
                   / balance_root(fill, factor, 1.0, 1e-5) - 1) < 1e-8
falling = [balance_root(0.3, n, 1.0, 1e-3) for n in np.linspace(.01, .99, 99)]
assert np.all(np.diff(falling) < 0)

# --- exactly one complex root lies in the chosen half-plane
rng = np.random.default_rng(7)
for _ in range(3000):
    fill, factor = rng.uniform(0.01, 0.99, 2)
    arg_c, arg_d = rng.uniform(0.01, 3.13, 2)
    c_val = cmath.rect(10 ** rng.uniform(-2, 3), arg_c)
    d_val = cmath.rect(1.0, arg_d)
    turn = cmath.exp(-0.5j * (arg_c + arg_d))
    signs = [(v * turn).real > 0 for v in two_roots(fill, factor,
                                                    c_val, d_val)]
    assert sum(signs) == 1

# --- thresholds located numerically, without the threshold formulas
found = {}
for ratio in (3.0, 0.25):
    lz = factor_by_angles(ratio)
    lx = (1 - lz) / 2
    tz = threshold(lambda f, h: balance_root(f, lz, 1.0, h))
    tx = threshold(lambda f, h: balance_root(f, lx, 1.0, h))
    sz = threshold(lambda f, h: consistent(f, ratio, 1.0, h)[1])
    sx = threshold(lambda f, h: consistent(f, ratio, 1.0, h)[0])
    assert abs(tz - lz) < 1e-6 and abs(tx - lx) < 1e-6
    assert abs(sz - 1 / 3) < 1e-5 and abs(sx - 1 / 3) < 1e-5
    found[ratio] = (lz, lx, tz, tx, sz, sx)

# --- limiting laws above, at and below threshold
Lz = axis_factor(3.0)
Lx = (1 - Lz) / 2
assert abs(balance_root(0.25, Lz, 1.0, 1e-12) - (0.25 - Lz) / (1 - Lz)) < 1e-9
assert abs(balance_root(Lz, Lz, 1.0, 1e-10)
           / math.sqrt(Lz / (1 - Lz) * 1e-10) - 1) < 1e-4
assert abs(balance_root(0.05, Lz, 1e12, 3.9)
           / (3.9 * Lz / (Lz - 0.05)) - 1) < 1e-8
excess = 1e-4
near_x, near_z = consistent(1 / 3 + excess, 3.0, 1.0, 1e-14)
assert abs(near_x / (4.5 * excess * 1 / 11) - 1) < 5e-3
assert abs(near_z / (4.5 * excess * 9 / 11) - 1) < 5e-3

# --- coupled dc solution: mean fields with the factor from quadrature
cx, cz = consistent(0.4, 3.0, 1.0, 1e-3)
nz = factor_by_angles(3.0 * math.sqrt(cx / cz))
for value, n in ((cx, (1 - nz) / 2), (cz, nz)):
    mean_e, mean_d = mean_response(0.4, n, value, 1.0, 1e-3)
    assert abs(mean_e - 1) < 1e-8 and abs(mean_d / value - 1) < 1e-8

# --- worked example: columnar silver grains in silica, rough typical inputs
half_width, half_height, thickness = 10.0, 30.0, 300.0      # nm
plasma, gamma_bulk, eps_core = 9.0, 0.02, 4.0               # eV, eV, 1
eps_static, eps_optic, leak = 3.9, 2.1, 1e-12               # 1, 1, S/m
photon, barrier, gap, bias = 0.5, 3.5, 1.0, 0.1             # eV, eV, nm, V
breakdown, temp = 10.0, 300.0                               # MV/cm, K
ratio = half_height / half_width
hbar_ev = sc.hbar / sc.e
density = sc.epsilon_0 * sc.m_e * (plasma / hbar_ev)**2 / sc.e**2
k_fermi = (3 * np.pi**2 * density)**(1 / 3)
v_fermi = sc.hbar * k_fermi / sc.m_e
gamma = gamma_bulk + hbar_ev * v_fermi / (half_width * 1e-9)
sigma_c = sc.epsilon_0 * plasma**2 / gamma / hbar_ev
eps_c = eps_core - plasma**2 / (photon**2 + 1j * gamma * photon)

print("THRESHOLDS (conductor volume fraction)")
for r, (lz, lx, tz, tx, sz, sx) in found.items():
    print(f"c/a={r:g}: L_z={lz:.5f}, L_x={lx:.5f}")
    print(f"  located, fixed factors: z {tz:.5f}, x {tx:.5f}")
    print(f"  located, uniaxial host: z {sz:.5f}, x {sx:.5f}")
print("INPUTS (rough typical values, silver grains in silica)")
print(f"grain {2*half_width:g} x {2*half_height:g} nm,"
      f" film {thickness:g} nm, T={temp:g} K")
print(f"plasma energy {plasma:g} eV, bulk damping {gamma_bulk:g} eV,"
      f" core permittivity {eps_core:g}")
print(f"silica: static {eps_static:g}, optical {eps_optic:g},"
      f" leakage {leak:.0e} S/m")
print(f"Fermi velocity {v_fermi:.3e} m/s, grain damping {gamma:.4f} eV")
print(f"grain conductivity {sigma_c:.3e} S/m")
print("DC CONDUCTIVITY (S/m)")
for fill in (0.25, 0.40, 0.50):
    fz = mixed(fill, Lz, sigma_c, leak)
    fx = mixed(fill, Lx, sigma_c, leak)
    ux, uz = consistent(fill, ratio, sigma_c, leak)
    print(f"f={fill:.2f} fixed factors: z {fz:.3e}, x {fx:.3e}")
    print(f"f={fill:.2f} uniaxial host: z {uz:.3e}, x {ux:.3e}")
low = 0.05
px, pz = consistent(low, ratio, 1e12, eps_static)
print(f"STATIC PERMITTIVITY at f={low:g}, perfectly conducting grains")
print(f"fixed factors: z {balance_root(low, Lz, 1e12, eps_static):.3f},"
      f" x {balance_root(low, Lx, 1e12, eps_static):.3f}")
print(f"uniaxial host: z {pz:.3f}, x {px:.3f}")

fill = 0.25
optical = []
for factor in (Lz, Lx):
    value = complex(eps_optic)             # follow the root from fill = 0
    for f in np.linspace(0, fill, 2001)[1:]:
        b = (f - factor) * eps_c + (1 - f - factor) * eps_optic
        roots = np.roots([1 - factor, -b, -factor * eps_c * eps_optic])
        value = roots[np.argmin(abs(roots - value))]
    chosen = mixed(fill, factor, eps_c, eps_optic)
    assert abs(value - chosen) < 1e-7 * abs(chosen) and chosen.imag > 0
    optical.append(chosen)
ox, oz = consistent_complex(fill, ratio, eps_c, complex(eps_optic))
nz = factor_by_angles(ratio * cmath.sqrt(ox / oz))
for value, n in ((ox, (1 - nz) / 2), (oz, nz)):
    mean_e, mean_d = mean_response(fill, n, value, eps_c, eps_optic)
    assert abs(mean_e - 1) < 1e-6 and abs(mean_d / value - 1) < 1e-6
    assert value.imag > 0
blur = [2 * math.sqrt(n * (1 - n) * eps_optic / abs(eps_c)) for n in (Lz, Lx)]
print(f"DIELECTRIC FUNCTION at {photon:g} eV, f={fill:g}")
print(f"silver grain {eps_c:.2f}")
print(f"fixed factors: z {optical[0]:.3f}, x {optical[1]:.3f}")
print(f"uniaxial host: z {oz:.3f}, x {ox:.3f}")
print(f"absorption band half-width in f: z {blur[0]:.3f}, x {blur[1]:.3f}")

# --- sizes of neglected effects
stack = thickness / (2 * half_height)
chance = fill**stack
columns = 1e6 / (2 * half_width)**2
kappa = math.sqrt(2 * sc.m_e * barrier * sc.e) / sc.hbar
channels = 2 * sc.e**2 / sc.h * k_fermi**2 / (4 * np.pi)


def junction(width_nm):
    """Tunnel conductance per area, all channels at normal incidence."""
    return channels * math.exp(-2 * kappa * width_nm * 1e-9)


equal_gap = brentq(lambda g: math.log(junction(g) * g * 1e-9 / leak), 0.5, 6)
pitch = 2 * half_height + gap
tunnel_sigma = junction(gap) * pitch * 1e-9
radius = (half_width**2 * half_height)**(1 / 3) * 1e-9
charging = sc.e / (8 * np.pi * sc.epsilon_0 * eps_static * radius)
mean_field = bias / (thickness * 1e-7) / 1e6
wave = photon / (hbar_ev * sc.c * 1e9)
kr = wave * cmath.sqrt(eps_c) * half_width
screening = abs(2 * jv(1, kr) / kr - 1)
phase = wave * abs(cmath.sqrt(optical[0])) * 2 * half_width
warm = gamma_bulk * 100 / temp / gamma
print("NEGLECTED EFFECTS")
print(f"shape spread: L_z={axis_factor(2.0):.4f} at c/a=2,"
      f" {axis_factor(4.0):.4f} at c/a=4")
print(f"straight stacks of {stack:g} grains at f={fill:g}: chance"
      f" {chance:.2e}")
print(f"  stacks per um2 {columns*chance:.2f},"
      f" z conductivity {chance*sigma_c:.2e} S/m")
print(f"tunnelling, barrier {barrier:g} eV: equals leakage at flat gap"
      f" {equal_gap:.2f} nm")
print(f"  z chain with {gap:g} nm flat gaps: {tunnel_sigma:.2e} S/m")
print(f"charging energy {charging*1e3:.1f} meV, thermal energy"
      f" {sc.k*temp/sc.e*1e3:.1f} meV")
print(f"bias {bias:g} V: mean field {mean_field:.4f} MV/cm,"
      f" in {gap:g} nm gap {mean_field*pitch/gap:.3f} MV/cm")
print(f"  rough silica breakdown field {breakdown:g} MV/cm")
print(f"field penetration into grain at {photon:g} eV: relative change"
      f" {screening:.4f}")
print(f"wave phase across grain width, field along z: {phase:.3f} rad")
print(f"100 K warming: grain damping rises by {100*warm:.1f} percent")
print("done: every assertion held")
```

It prints:

```
THRESHOLDS (conductor volume fraction)
c/a=3: L_z=0.10871, L_x=0.44565
  located, fixed factors: z 0.10871, x 0.44565
  located, uniaxial host: z 0.33333, x 0.33333
c/a=0.25: L_z=0.70364, L_x=0.14818
  located, fixed factors: z 0.70364, x 0.14818
  located, uniaxial host: z 0.33333, x 0.33333
INPUTS (rough typical values, silver grains in silica)
grain 20 x 60 nm, film 300 nm, T=300 K
plasma energy 9 eV, bulk damping 0.02 eV, core permittivity 4
silica: static 3.9, optical 2.1, leakage 1e-12 S/m
Fermi velocity 1.392e+06 m/s, grain damping 0.1116 eV
grain conductivity 9.760e+06 S/m
DC CONDUCTIVITY (S/m)
f=0.25 fixed factors: z 1.547e+06, x 2.278e-12
f=0.25 uniaxial host: z 1.664e-11, x 3.137e-12
f=0.40 fixed factors: z 3.190e+06, x 9.763e-12
f=0.40 uniaxial host: z 1.928e+06, x 4.076e+05
f=0.50 fixed factors: z 4.285e+06, x 9.570e+05
f=0.50 uniaxial host: z 3.783e+06, x 1.514e+06
STATIC PERMITTIVITY at f=0.05, perfectly conducting grains
fixed factors: z 7.221, x 4.393
uniaxial host: z 6.230, x 4.409
DIELECTRIC FUNCTION at 0.5 eV, f=0.25
silver grain -304.61+68.91j
fixed factors: z -45.052+10.951j, x 4.949+0.041j
uniaxial host: z 21.255+43.526j, x 6.331+2.654j
absorption band half-width in f: z 0.051, x 0.082
NEGLECTED EFFECTS
shape spread: L_z=0.1736 at c/a=2, 0.0754 at c/a=4
straight stacks of 5 grains at f=0.25: chance 9.77e-04
  stacks per um2 2.44, z conductivity 9.53e+03 S/m
tunnelling, barrier 3.5 eV: equals leakage at flat gap 2.20 nm
  z chain with 1 nm flat gaps: 2.57e-01 S/m
charging energy 12.8 meV, thermal energy 25.9 meV
bias 0.1 V: mean field 0.0033 MV/cm, in 1 nm gap 0.203 MV/cm
  rough silica breakdown field 10 MV/cm
field penetration into grain at 0.5 eV: relative change 0.0253
wave phase across grain width, field along z: 0.345 rad
100 K warming: grain damping rises by 6.0 percent
done: every assertion held
```
